# Quantised interface polar mode: remote coupling and channel mobility: test program

```python
"""
Remote coupling of a channel electron to one polar interface mode.
Result under test (atomic units, interface area A):
    |M_q|^2 = 2 pi w_s Delta exp(-2 q d) / (A q)
    Delta   = 1/(eps_inf + eps_c) - 1/(eps_0 + eps_c)
    w_s     = w_t sqrt((eps_0 + eps_c)/(eps_inf + eps_c))
eps_c: channel permittivity; eps_inf, eps_0: high-frequency and static
oxide permittivities; w_t: transverse oxide frequency; w_s: interface
frequency; q: in-plane wave vector; d: electron-interface distance.
Also tested: momentum-loss rate gamma of a drifting Maxwell gas of
mass m at temperature T (an energy), and mobility 1/(m gamma).
The drifting Maxwell form makes this mobility only a lower bound: in
the base case the linearised Boltzmann equation with the same
golden-rule rates gives about 3100 cm^2/(V s), three times more.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10   # angstrom
pi = np.pi


def interface_mode(eps_c, eps_inf, eps_0, w_t):
    w_s = w_t * np.sqrt((eps_0 + eps_c) / (eps_inf + eps_c))
    delta = 1 / (eps_inf + eps_c) - 1 / (eps_0 + eps_c)
    return w_s, delta


def coupling_area(q, d, w_s, delta):
    """A |M_q|^2 from the derived formula."""
    return 2 * pi * w_s * delta * np.exp(-2 * q * d) / q


def bose(w, T):
    return 1 / np.expm1(w / T)


def gamma_formula(w_s, delta, d, m, T):
    """Momentum-loss rate as one integral over wave vector."""
    def integrand(q):
        s = np.sqrt(m / (2 * pi * T)) / q * np.exp(
            -m * (w_s - q * q / (2 * m)) ** 2 / (2 * T * q * q))
        return q * q * np.exp(-2 * q * d) * s
    scale = np.sqrt(8 * m * T) + np.sqrt(2 * m * w_s)
    value = quad(integrand, 1e-5 * scale, 12 * scale,
                 points=[0.3 * scale, scale, 3 * scale],
                 epsabs=0, epsrel=1e-10, limit=300)[0]
    return pi * bose(w_s, T) * w_s * delta / (m * T) * value


def gamma_collisions(w_s, delta, d, m, T):
    """Same rate from golden-rule transitions of every initial state.
    Returns the absorption and emission parts."""
    x, wx = np.polynomial.legendre.leggauss(240)
    s_max = np.sqrt(40 * T)
    s, ws = 0.5 * s_max * (x + 1), 0.5 * s_max * wx
    theta = 2 * pi * (np.arange(1200) + 0.5) / 1200
    cos_t = np.cos(theta)[None, :]
    n_ph = bose(w_s, T)
    parts = []
    for change, occupation in ((w_s, n_ph), (-w_s, n_ph + 1)):
        energy = s ** 2 + max(0.0, -change)
        k = np.sqrt(2 * m * energy)[:, None]
        kf = np.sqrt(2 * m * (energy + change))[:, None]
        q = np.sqrt(k * k + kf * kf - 2 * k * kf * cos_t)
        # golden rule: 2 pi |M|^2 times final states m dtheta/(2 pi)^2
        rate = (2 * pi * occupation * m / (4 * pi ** 2)
                * coupling_area(q, d, w_s, delta))
        k2_loss = (rate * (k * k - k * kf * cos_t)).mean(axis=1) * 2 * pi
        weight = np.exp(-energy / T) / T * 2 * s * ws
        parts.append(np.sum(weight * k2_loss) / (2 * m * T))
    return parts


def grid_operators(q, d, cells_per_d, n_side):
    """Cell gradients of a potential that vanishes at both far ends."""
    h = d / cells_per_d
    n = 2 * n_side
    slope = np.zeros((n, n + 1))
    mean = np.zeros((n, n + 1))
    i = np.arange(n)
    slope[i, i], slope[i, i + 1] = -1 / h, 1 / h
    mean[i, i], mean[i, i + 1] = 0.5, 0.5
    electron_node = n_side - cells_per_d - 1
    return h, slope[:, 1:-1], q * mean[:, 1:-1], electron_node


def green_matrix(h, dz, dx, eps_c, eps_ox):
    n_side = dz.shape[0] // 2
    eps = np.r_[np.full(n_side, eps_c), np.full(n_side, eps_ox)][:, None]
    stiffness = h * (dz.T @ (eps * dz) + dx.T @ (eps * dx))
    return 4 * pi * np.linalg.inv(stiffness)


# ---------------- model parameters, converted to atomic units ---------
eps_c, eps_inf, eps_0 = 12.0, 5.0, 22.0
w_t_ev, T_ev, d_ang, mass = 0.040, 0.025, 10.0, 0.2
w_t, T, d = w_t_ev / HARTREE, T_ev / HARTREE, d_ang / BOHR
w_s, delta = interface_mode(eps_c, eps_inf, eps_0, w_t)
bulk_factor = 1 / eps_inf - 1 / eps_0
chi = (eps_0 - eps_inf) / (4 * pi)

# ---------------- diagonalise all ionic polarisation modes ------------
n_side = 256
rows = []
for q_ang in (0.05, 0.10):
    q = q_ang * BOHR
    h, dz, dx, node = grid_operators(q, d, 16, n_side)
    green = green_matrix(h, dz, dx, eps_c, eps_inf)
    source = h * np.vstack([dx[n_side:], dz[n_side:]])
    coulomb = source @ green @ source.T
    inertia = h / (chi * w_t ** 2)
    dynamical = w_t ** 2 * np.eye(2 * n_side) + coulomb / inertia
    dynamical = 0.5 * (dynamical + dynamical.T)
    w2, vectors = np.linalg.eigh(dynamical)
    w = np.sqrt(w2)
    field = (green[node] @ source.T) @ vectors / np.sqrt(inertia)
    strength = field ** 2 / (2 * w)          # zero-point |potential|^2
    best = int(np.argmax(strength))
    w_l = w_t * np.sqrt(eps_0 / eps_inf)
    n_to = int(np.sum(abs(w / w_t - 1) < 1e-6))
    n_lo = int(np.sum(abs(w / w_l - 1) < 1e-6))
    assert n_to == n_side and n_lo == n_side - 1
    assert abs(w[best] / w_s - 1) < 1e-5
    share = strength[best] / strength.sum()
    assert share > 1 - 1e-8
    predicted = coupling_area(q, d, w_s, delta)
    # grid error is of order 2 q d (q h)^2 / 12, below 1e-3 here
    assert abs(strength[best] / predicted - 1) < 2e-3
    # the bulk factor in place of Delta must fail clearly
    wrong = coupling_area(q, d, w_s, bulk_factor)
    assert abs(strength[best] / wrong - 1) > 0.5
    # static relaxation from two direct Poisson solutions
    green_static = green_matrix(h, dz, dx, eps_c, eps_0)
    relax = 0.5 * (green_static[node, node] - green[node, node])
    assert abs(relax / (-predicted / w_s) - 1) < 2e-3
    rows.append((q_ang, predicted, strength[best], w[best]))

# ---------------- real-space image energies ---------------------------
def image_energy(eps_ox):
    image_charge = (eps_c - eps_ox) / (eps_c + eps_ox)
    return 0.5 * image_charge / (eps_c * 2 * d)


image_difference = image_energy(eps_0) - image_energy(eps_inf)
mode_sum = -quad(lambda q: q / (2 * pi)
                 * coupling_area(q, d, w_s, delta) / w_s,
                 0, 40 / d, epsabs=0, epsrel=1e-10)[0]
assert abs(mode_sum / image_difference - 1) < 1e-8

# ---------------- lower bound on mobility, base and variants ----------
cases = [("base", eps_0, w_t_ev, d_ang),
         ("d = 5 A", eps_0, w_t_ev, 5.0),
         ("d = 20 A", eps_0, w_t_ev, 20.0),
         ("eps_0 = 11", 11.0, w_t_ev, d_ang),
         ("w_t = 0.020 eV", eps_0, 0.020, d_ang)]
results = []
for label, e0, wt, dist in cases:
    ws_case, delta_case = interface_mode(eps_c, eps_inf, e0, wt / HARTREE)
    args = (ws_case, delta_case, dist / BOHR, mass, T)
    gam = gamma_formula(*args)
    absorbed, emitted = gamma_collisions(*args)
    assert abs((absorbed + emitted) / gam - 1) < 1e-5
    results.append((label, ws_case, delta_case, gam, absorbed, emitted,
                    1 / (mass * gam)))

to_cm2 = sc.e * (BOHR * 1e-10) ** 2 / sc.hbar * 1e4
hbar_c = sc.hbar * sc.c / sc.e * 1e10
base = results[0]

print(f"channel permittivity eps_c = {eps_c:.1f}")
print(f"oxide permittivities eps_inf, eps_0 = {eps_inf:.1f}, {eps_0:.1f}")
print(f"transverse energy w_t = {w_t_ev:.4f} eV")
print(f"thermal energy T = {T_ev:.4f} eV")
print(f"electron distance d = {d_ang:.1f} angstrom")
print(f"effective mass m = {mass:.2f} electron masses")
print(f"interface energy w_s = {w_s * HARTREE:.5f} eV")
print(f"bulk longitudinal energy = {w_l * HARTREE:.5f} eV")
print(f"1/(eps_inf+eps_c) = {1 / (eps_inf + eps_c):.6f}")
print(f"1/(eps_0+eps_c) = {1 / (eps_0 + eps_c):.6f}")
print(f"Delta = {delta:.6f}")
print(f"bulk factor 1/eps_inf-1/eps_0 = {bulk_factor:.6f}")
print(f"bulk factor / Delta = {bulk_factor / delta:.4f}")
print(f"retardation scale w_s/c = {w_s * HARTREE / hbar_c:.3e} 1/angstrom")
unit = HARTREE ** 2 * BOHR ** 2
for q_ang, predicted, numeric, w_num in rows:
    print(f"q = {q_ang:.2f} 1/angstrom:")
    print(f"  A|M|^2 formula = {predicted * unit:.5f} eV^2 angstrom^2")
    print(f"  A|M|^2 all-mode grid = {numeric * unit:.5f} eV^2 angstrom^2")
    print(f"  interface energy on grid = {w_num * HARTREE:.5f} eV")
print(f"grid modes: transverse {n_to}, longitudinal {n_lo}, interface 1")
print(f"fixed-electron relaxation energy, mode sum = {mode_sum * HARTREE:.6f} eV")
print(f"image-energy difference = {image_difference * HARTREE:.6f} eV")
print(f"Bose number N = {bose(w_s, T):.5f}")
print(f"absorption part of gamma = {base[4] * HARTREE:.4e} eV")
print(f"emission part of gamma = {base[5] * HARTREE:.4e} eV")
print(f"gamma from q integral = {base[3] * HARTREE:.4e} eV")
print(f"gamma / w_s = {base[3] / w_s:.5f}")
for label, ws_c, de_c, gam, _, _, mu in results:
    print(f"[{label}] w_s = {ws_c * HARTREE:.5f} eV, Delta = {de_c:.6f}")
    print(f"  gamma = {gam * HARTREE:.4e} eV, "
          f"hbar mu/e = {mu * BOHR ** 2:.1f} angstrom^2")
print(f"base mobility, lower bound = {base[6] * to_cm2:.1f} cm^2/(V s)")
print("PASS")
```

Printed output:

```
channel permittivity eps_c = 12.0
oxide permittivities eps_inf, eps_0 = 5.0, 22.0
transverse energy w_t = 0.0400 eV
thermal energy T = 0.0250 eV
electron distance d = 10.0 angstrom
effective mass m = 0.20 electron masses
interface energy w_s = 0.05657 eV
bulk longitudinal energy = 0.08390 eV
1/(eps_inf+eps_c) = 0.058824
1/(eps_0+eps_c) = 0.029412
Delta = 0.029412
bulk factor 1/eps_inf-1/eps_0 = 0.154545
bulk factor / Delta = 5.2545
retardation scale w_s/c = 2.867e-05 1/angstrom
q = 0.05 1/angstrom:
  A|M|^2 formula = 1.10755 eV^2 angstrom^2
  A|M|^2 all-mode grid = 1.10746 eV^2 angstrom^2
  interface energy on grid = 0.05657 eV
q = 0.10 1/angstrom:
  A|M|^2 formula = 0.20372 eV^2 angstrom^2
  A|M|^2 all-mode grid = 0.20359 eV^2 angstrom^2
  interface energy on grid = 0.05657 eV
grid modes: transverse 256, longitudinal 255, interface 1
fixed-electron relaxation energy, mode sum = -0.021176 eV
image-energy difference = -0.021176 eV
Bose number N = 0.11615
absorption part of gamma = -1.3611e-04 eV
emission part of gamma = 5.8240e-03 eV
gamma from q integral = 5.6879e-03 eV
gamma / w_s = 0.10055
[base] w_s = 0.05657 eV, Delta = 0.029412
  gamma = 5.6879e-03 eV, hbar mu/e = 6698.4 angstrom^2
[d = 5 A] w_s = 0.05657 eV, Delta = 0.029412
  gamma = 1.1328e-02 eV, hbar mu/e = 3363.3 angstrom^2
[d = 20 A] w_s = 0.05657 eV, Delta = 0.029412
  gamma = 1.6986e-03 eV, hbar mu/e = 22430.2 angstrom^2
[eps_0 = 11] w_s = 0.04653 eV, Delta = 0.015345
  gamma = 3.8975e-03 eV, hbar mu/e = 9775.5 angstrom^2
[w_t = 0.020 eV] w_s = 0.02828 eV, Delta = 0.029412
  gamma = 1.1680e-02 eV, hbar mu/e = 3262.1 angstrom^2
base mobility, lower bound = 1017.7 cm^2/(V s)
PASS
```
